**Antisymmetry does not fix the node: two fermions in a plane**

For N fermions of equal spin in d dimensions, coincidence planes have dimension dN − d, while the node of a real wave function has dimension dN − 1. The program asserts the corresponding codimensions, d and 1, from counts of random three-particle configurations for d = 1, 2, 3. It prints sign maps of four antisymmetric determinants with nodes g(r1) = g(r2), and asserts that each node is crossed on an exchange path along which the particles never meet. For an interacting pair on a line, it asserts two nodal regions in the antisymmetric ground state and more in the next antisymmetric state; the output shows four. In a trap with frequencies WX = 1 and WY = 1.5, it asserts that the fixed-node energy of a tilted straight node lies between the exact ground energy and a trial energy. At a tilt of 45 degrees, diffusion Monte Carlo gives 3.666 ± 0.003 and half-plane diagonalization 3.668, against an exact 3.5, all in units of ħWX. Their agreement within a stated tolerance is asserted, as is the gap to the exact energy that the wrong node leaves.

## Check in Python

```python
# Claim under test: antisymmetry forces a real fermion wave function to vanish
# where two particles coincide (codimension d), but its node has codimension 1,
# so for d > 1 antisymmetry does not fix the node. A wrong node raises the
# fixed-node energy, and diffusion Monte Carlo cannot remove that error.
# Two fermions of equal spin in a plane: relative vector (x, y) = r1 - r2.
# Trap frequencies WX, WY; units hbar = m = WX = 1 (energy: hbar*WX).
# Relative Hamiltonian: -Laplacian + (WX^2 x^2 + WY^2 y^2)/4.
import numpy as np
from scipy.linalg import eigh
from scipy.ndimage import label
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

rng = np.random.default_rng(12345)
WX, WY = 1.0, 1.5
E_CM = (WX + WY) / 2          # centre-of-mass ground energy


# ---- codimension measured from how often random points fall near a set ----
def three_body_determinant(p):
    """Determinant of orbitals 1, x, y (or 1, x, x^2 in one dimension)."""
    f = p[:, :, 0]
    g = p[:, :, 1] if p.shape[2] > 1 else f**2
    return ((f[:, 1] - f[:, 0]) * (g[:, 2] - g[:, 0])
            - (f[:, 2] - f[:, 0]) * (g[:, 1] - g[:, 0]))


def measured_codimensions(d):
    p = rng.normal(size=(1000000, 3, d))
    dist = np.linalg.norm(p[:, 0] - p[:, 1], axis=1) / np.sqrt(2)
    coincidence = np.log2(np.sum(dist < 0.3) / np.sum(dist < 0.15))
    p = p[:200000].copy()
    value, grad2, h = three_body_determinant(p), 0.0, 1e-4
    for i in range(3):
        for k in range(d):
            q = p.copy()
            q[:, i, k] += h
            up = three_body_determinant(q)
            q[:, i, k] -= 2 * h
            grad2 = grad2 + ((up - three_body_determinant(q)) / (2 * h))**2
    dist = np.abs(value) / np.sqrt(grad2)   # first-order distance to the node
    node = np.log2(np.sum(dist < 0.04) / np.sum(dist < 0.02))
    return coincidence, node


print("Three fermions: dimensions and measured codimensions")
print("d  planes  node  codim(planes)  codim(node)")
for d in (1, 2, 3):
    c_plane, c_node = measured_codimensions(d)
    assert abs(c_plane - d) < 0.25 and abs(c_node - 1) < 0.1
    print(f"{d}  {3*d-d:6d}  {3*d-1:4d}  {c_plane:13.2f}  {c_node:11.2f}")

# ---- different valid nodes for two fermions in a plane ----
shapes = {"g=x": lambda r: r[0],
          "g=y": lambda r: r[1],
          "g=x+y^2/2": lambda r: r[0] + r[1]**2 / 2,
          "g=x^2+y^2": lambda r: r[0]**2 + r[1]**2}


def phi0(r):
    return np.exp(-(r[0]**2 + r[1]**2) / 2)


def pair_determinant(g, r1, r2):
    return np.linalg.det(np.array([[g(r1) * phi0(r1), g(r2) * phi0(r2)],
                                   [phi0(r1), phi0(r2)]]))


def sign_map(g, r2):
    rows = []
    for y in np.linspace(2, -2, 9):
        row = ""
        for x in np.linspace(-2, 2, 17):
            val = pair_determinant(g, (x, y), r2)
            mark = "0" if abs(val) < 1e-12 else ("+" if val > 0 else "-")
            row += "@" if (x, y) == r2 else mark
        rows.append(row)
    return rows


fixed = (1.0, 0.0)
print(f"Sign maps for particle 1, x and y from -2 to 2; @ = particle 2 at {fixed}")
names = list(shapes)
for a, b in (names[:2], names[2:]):
    print(f"{a:17s}   {b}")
    for left, right in zip(sign_map(shapes[a], fixed), sign_map(shapes[b], fixed)):
        print(left + "   " + right)

# Exchange by a half turn at constant separation: particles never meet.
centre, half_sep, start = np.array([0.3, 0.2]), 0.5, np.radians(20)


def on_path(angle):
    s = half_sep * np.array([np.cos(angle), np.sin(angle)])
    return centre + s, centre - s


print(f"Exchange path: centre {tuple(centre.tolist())}, separation {2*half_sep:.1f}, "
      f"from {np.degrees(start):.0f} deg")
crossings = []
for name, g in shapes.items():
    root = brentq(lambda t: pair_determinant(g, *on_path(t)), start, start + np.pi,
                  xtol=1e-13)
    r1, r2 = on_path(root)
    assert abs(g(r1) - g(r2)) < 1e-9
    crossings.append(f"{name}: {np.degrees(root):.1f}")
print("Node crossed at (deg) " + ", ".join(crossings))
angles = np.linspace(start, start + np.pi, 181)
complex_psi = np.array([pair_determinant(shapes["g=x"], *on_path(t))
                        + 1j * pair_determinant(shapes["g=y"], *on_path(t))
                        for t in angles])
ratio = np.abs(complex_psi).min() / np.abs(complex_psi).max()
turn = np.degrees(np.ptp(np.unwrap(np.angle(complex_psi))))
assert ratio > 0.99 and abs(turn - 180) < 1e-6
print(f"Complex x+iy state: min/max modulus {ratio:.3f}, phase turn {turn:.1f} deg")

# ---- one dimension: interacting pair on a grid, all exchange symmetries ----
n = 36
grid = np.linspace(-4.5, 4.5, n)
step = grid[1] - grid[0]
one = (np.diag(1 / step**2 + grid**2 / 2)
       - np.diag(np.full(n - 1, 0.5 / step**2), 1)
       - np.diag(np.full(n - 1, 0.5 / step**2), -1))
repulsion = 1 / np.sqrt((grid[:, None] - grid[None, :])**2 + 0.25)
ham = np.kron(one, np.eye(n)) + np.kron(np.eye(n), one) + np.diag(repulsion.ravel())
swap = np.eye(n * n)[np.arange(n * n).reshape(n, n).T.ravel()]
# Adding 100*swap moves antisymmetric states below all symmetric ones.
_, vec = eigh(ham + 100 * swap, subset_by_index=[0, 1])
regions = []
for k in range(2):
    psi = vec[:, k].reshape(n, n)
    assert np.abs(psi + psi.T).max() < 1e-8
    cut = 1e-7 * np.abs(psi).max()
    regions.append(label(psi > cut)[1] + label(psi < -cut)[1])
assert regions[0] == 2 and regions[1] > 2
print(f"1D interacting pair, nodal regions: ground {regions[0]}, next {regions[1]}")

# ---- exact relative states in the plane from a fixed Cartesian grid ----
m = 101
axis = np.linspace(-6, 6, m)
dx = axis[1] - axis[0]
lap = diags([np.ones(m - 1), -2 * np.ones(m), np.ones(m - 1)], [-1, 0, 1]) / dx**2
hx = -lap + diags(WX**2 * axis**2 / 4)
hy = -lap + diags(WY**2 * axis**2 / 4)
values, vectors = eigsh((kron(hx, identity(m)) + kron(identity(m), hy)).tocsc(),
                        k=3, sigma=0)
order = np.argsort(values)
values, vectors = values[order] + E_CM, vectors[:, order]
E0, E1 = 2 * WX + WY, WX + 2 * WY
assert abs(values[1] - E0) < 0.01 and abs(values[2] - E1) < 0.01
x_state, y_state = vectors[:, 1].reshape(m, m), vectors[:, 2].reshape(m, m)
assert np.abs(x_state[m // 2]).max() < 1e-6 * np.abs(x_state).max()
assert np.abs(y_state[:, m // 2]).max() < 1e-6 * np.abs(y_state).max()
print(f"Trap: WX = {WX:.1f}, WY = {WY:.1f}; energies below in hbar*WX")
print(f"Node x1=x2: exact {E0:.4f}, grid {values[1]:.4f}")
print(f"Node y1=y2: exact {E1:.4f}, grid {values[2]:.4f}")


# ---- fixed-node energy for the straight node x cos(t) + y sin(t) = 0 ----
def node_frame(t):
    """Frequencies normal to and along the node, and the cross coupling."""
    c, s = np.cos(t), np.sin(t)
    return (np.sqrt(WX**2 * c**2 + WY**2 * s**2),
            np.sqrt(WX**2 * s**2 + WY**2 * c**2),
            c * s * (WY**2 - WX**2) / 2)


def fixed_node_energy(t, size=18):
    """Diagonalize on the half plane u > 0, functions vanishing at u = 0."""
    wu, wv, g = node_frame(t)
    z, weight = np.polynomial.legendre.leggauss(200)
    z, weight = 6 * (z + 1), 6 * weight
    f = [np.pi**-0.25 * np.exp(-z**2 / 2)]
    f.append(np.sqrt(2) * z * f[0])
    for k in range(1, 2 * size):
        f.append(np.sqrt(2 / (k + 1)) * z * f[k] - np.sqrt(k / (k + 1)) * f[k - 1])
    odd = np.array(f[1:2 * size:2])
    u_mat = np.sqrt(2 / wu) * 2 * (odd * weight * z) @ odd.T
    off = np.sqrt(np.arange(1, size) / wv)
    v_mat = np.diag(off, 1) + np.diag(off, -1)
    k = np.arange(size)
    diagonal = ((2 * k + 1.5) * wu)[:, None] + ((k + 0.5) * wv)[None, :]
    h = np.diag(diagonal.ravel()) + g * np.kron(u_mat, v_mat)
    return E_CM + eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0]


def trial_energy(t):
    """Derived energy of (x cos t + y sin t) times the ground Gaussian."""
    a, b = np.cos(t)**2 / WX, np.sin(t)**2 / WY
    return E0 + (WY - WX) * b / (a + b)


def energy_by_quadrature(psi):
    q = np.linspace(-9, 9, 181)
    x, y = np.meshgrid(q, q, indexing="ij")
    h = 1e-4
    px = (psi(x + h, y) - psi(x - h, y)) / (2 * h)
    py = (psi(x, y + h) - psi(x, y - h)) / (2 * h)
    p2 = psi(x, y)**2
    pot = (WX**2 * x**2 + WY**2 * y**2) / 4
    return E_CM + np.sum(px**2 + py**2 + pot * p2) / np.sum(p2)


print("Node tilt (deg)  fixed-node energy  trial energy")
for degrees in (0, 15, 30, 45, 60, 75, 90):
    t = np.radians(degrees)
    e_fn, e_trial = fixed_node_energy(t), trial_energy(t)
    direct = energy_by_quadrature(
        lambda x, y: (x * np.cos(t) + y * np.sin(t))
        * np.exp(-(WX * x**2 + WY * y**2) / 4))
    assert abs(direct - e_trial) < 1e-6
    assert E0 - 1e-8 <= e_fn <= e_trial + 1e-8
    assert abs(e_fn - fixed_node_energy(t, 13)) < 1e-3
    print(f"{degrees:15d}  {e_fn:17.4f}  {e_trial:12.4f}")

# ---- fixed-node diffusion Monte Carlo with the node tilted by 45 degrees ----
tilt = np.pi / 4
wu, wv, g = node_frame(tilt)
E_aligned = E_CM + 1.5 * wu + 0.5 * wv


def aligned_trial(x, y):
    u = x * np.cos(tilt) + y * np.sin(tilt)
    v = -x * np.sin(tilt) + y * np.cos(tilt)
    return u * np.exp(-(wu * u**2 + wv * v**2) / 4)


assert abs(energy_by_quadrature(aligned_trial) - E_aligned) < 1e-6
walkers, dt, steps, discard = 2000, 0.01, 8000, 800
u = np.linalg.norm(rng.normal(size=(3, walkers)), axis=0) / np.sqrt(wu)
v = rng.normal(size=walkers) / np.sqrt(wv)


def drift_u(u):
    # The 1/u drift is softened near the node; the acceptance test corrects it.
    return dt * (2 * u / (u**2 + 2 * dt) - wu * u)


record = []
for it in range(steps):
    noise = np.sqrt(2 * dt) * rng.normal(size=(2, walkers))
    du, dv = drift_u(u), -dt * wv * v
    nu, nv = u + du + noise[0], v + dv + noise[1]
    safe = np.abs(nu) + 1e-300
    back = (u - nu - drift_u(nu))**2 + (v - nv + dt * wv * nv)**2
    log_ratio = (2 * np.log(safe / u) - wu * (nu**2 - u**2) / 2
                 - wv * (nv**2 - v**2) / 2
                 - (back - noise[0]**2 - noise[1]**2) / (4 * dt))
    accept = (nu > 0) & (np.log(rng.random(walkers) + 1e-300) < log_ratio)
    old_local = E_aligned + g * u * v
    u, v = np.where(accept, nu, u), np.where(accept, nv, v)
    local = E_aligned + g * u * v
    weight = np.exp(-dt * ((local + old_local) / 2 - E_aligned))
    if it >= discard:
        record.append(np.sum(weight * local) / np.sum(weight))
    cumulative = np.cumsum(weight)
    pick = np.searchsorted(cumulative / cumulative[-1],
                           (np.arange(walkers) + rng.random()) / walkers)
    pick = np.minimum(pick, walkers - 1)
    u, v = u[pick], v[pick]
blocks = np.array(record).reshape(20, -1).mean(axis=1)
e_dmc, error = blocks.mean(), blocks.std(ddof=1) / np.sqrt(len(blocks))
e_fn = fixed_node_energy(tilt)
# Tolerance covers the statistical error and a small time-step error.
assert abs(e_dmc - e_fn) < 0.015 and error < 0.005
assert e_dmc - E0 > 0.1 and E_aligned - e_dmc > 0.05
print(f"DMC: {walkers} walkers, time step {dt}, {steps} steps, {discard} discarded")
print(f"45 deg: aligned trial energy {E_aligned:.4f}")
print(f"45 deg: DMC energy {e_dmc:.4f} +/- {error:.4f}")
print(f"45 deg: half-plane diagonalization {e_fn:.4f}")
print(f"45 deg: fixed-node error {e_fn - E0:.4f} ({100*(e_fn - E0)/E0:.1f} percent of E0)")
print("tests ok")
```

Running it gives:

```
Three fermions: dimensions and measured codimensions
d  planes  node  codim(planes)  codim(node)
1       2     2           0.99         1.02
2       4     5           1.97         1.00
3       6     8           3.00         0.99
Sign maps for particle 1, x and y from -2 to 2; @ = particle 2 at (1.0, 0.0)
g=x                 g=y
------------0++++   +++++++++++++++++
------------0++++   +++++++++++++++++
------------0++++   +++++++++++++++++
------------0++++   +++++++++++++++++
------------@++++   000000000000@0000
------------0++++   -----------------
------------0++++   -----------------
------------0++++   -----------------
------------0++++   -----------------
g=x+y^2/2           g=x^2+y^2
----0++++++++++++   +++++++++++++++++
--------+++++++++   +++++++++++++++++
----------0++++++   ++++++++0++++++++
------------+++++   +++++-------+++++
------------@++++   ++++0-------@++++
------------+++++   +++++-------+++++
----------0++++++   ++++++++0++++++++
--------+++++++++   +++++++++++++++++
----0++++++++++++   +++++++++++++++++
Exchange path: centre (0.3, 0.2), separation 1.0, from 20 deg
Node crossed at (deg) g=x: 90.0, g=y: 180.0, g=x+y^2/2: 101.3, g=x^2+y^2: 123.7
Complex x+iy state: min/max modulus 1.000, phase turn 180.0 deg
1D interacting pair, nodal regions: ground 2, next 4
Trap: WX = 1.0, WY = 1.5; energies below in hbar*WX
Node x1=x2: exact 3.5000, grid 3.4984
Node y1=y2: exact 4.0000, grid 3.9972
Node tilt (deg)  fixed-node energy  trial energy
              0             3.5000        3.5000
             15             3.5176        3.5228
             30             3.5722        3.5909
             45             3.6676        3.7000
             60             3.8004        3.8333
             75             3.9371        3.9514
             90             4.0000        4.0000
DMC: 2000 walkers, time step 0.01, 8000 steps, 800 discarded
45 deg: aligned trial energy 3.7995
45 deg: DMC energy 3.6664 +/- 0.0028
45 deg: half-plane diagonalization 3.6676
45 deg: fixed-node error 0.1676 (4.8 percent of E0)
tests ok
```
